# The linear E-by-e Jahn–Teller surface of tetrahedral vanadium tetrachloride: verification in Python

```python
"""
Linear E-by-e Jahn-Teller surface of a tetrahedral d1 molecule (VCl4 type).
Result under test: with elastic energy K*rho^2/2 and electronic matrix
    W = F * [[-Qt, Qe], [Qe, Qt]]   in the basis (3z2-r2, x2-y2),
the lower sheet has a circular trough at rho0 = |F|/K, of depth F^2/(2K).
Qt, Qe : the two components of the e vibration (nm), rho^2 = Qt^2 + Qe^2,
         equal to the sum of squared Cartesian displacements of the atoms
K      : force constant (eV/nm^2);  F : linear coupling constant (eV/nm)
Energies are in eV and lengths in nm unless a name says otherwise.
Model parameters are round values in the rough regime of VCl4.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

# ---------- model parameters ----------
K = 190.0
F = 2.0
bond = 0.214
shell_radius = 0.07        # radius at which the d electron is placed
mass_cl_u = 35.45
mass_v_u = 50.94
temperature = 300.0
zeta = 0.03                # spin-orbit constant of the d electron
delta = 1.0                # e to t2 orbital splitting

# ---------- geometry and the e vibration ----------
# Cartesian vectors have 15 entries: central atom first, then four ligands.
signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
ligands = bond * signs / np.sqrt(3)
mode_t = np.concatenate([np.zeros(3),
                         (signs * [-1, -1, 2]).ravel() / np.sqrt(24)])
mode_e = np.concatenate([np.zeros(3),
                         (signs * [1, -1, 0]).ravel() / np.sqrt(8)])
breathing = np.concatenate([np.zeros(3), signs.ravel() / np.sqrt(12)])

# ---------- point-charge ligand field by quadrature on a sphere ----------
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(32)
n_azimuth = 64
azimuth = 2 * np.pi * np.arange(n_azimuth) / n_azimuth
cos_grid, az_grid = np.meshgrid(cos_nodes, azimuth, indexing="ij")
sin_grid = np.sqrt(1 - cos_grid**2)
x = (sin_grid * np.cos(az_grid)).ravel()
y = (sin_grid * np.sin(az_grid)).ravel()
z = cos_grid.ravel()
weights = np.repeat(cos_weights, n_azimuth) * 2 * np.pi / n_azimuth
points = shell_radius * np.stack([x, y, z], axis=1)
c = np.sqrt(15 / (4 * np.pi))
orbitals = np.array([c * (3 * z**2 - 1) / (2 * np.sqrt(3)),
                     c * (x**2 - y**2) / 2, c * x * y, c * y * z, c * x * z])
assert np.allclose((orbitals * weights) @ orbitals.T, np.eye(5), atol=1e-12)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def ligand_field(displacement):
    """5x5 matrix of the d electron repelled by four unit negative charges."""
    moved = ligands + displacement[3:].reshape(4, 3) - displacement[:3]
    distance = np.linalg.norm(points[:, None, :] - moved[None], axis=2)
    potential = (coulomb / distance).sum(axis=1)
    return (orbitals * (weights * potential)) @ orbitals.T


field0 = ligand_field(np.zeros(15))
assert abs(field0[0, 0] - field0[1, 1]) < 1e-10       # e pair degenerate
assert field0[0, 0] < field0[2, 2]                    # e lies below t2

step = 2e-5
gradient = np.array([(ligand_field(step * v) - ligand_field(-step * v))
                     / (2 * step) for v in np.eye(15)])
half_difference = (gradient[:, 1, 1] - gradient[:, 0, 0]) / 2
off_diagonal = gradient[:, 0, 1]
common = (gradient[:, 0, 0] + gradient[:, 1, 1]) / 2
F_point = half_difference @ mode_t
tol = 1e-5 * abs(F_point)
assert abs(F_point) > 0.1
# Only the e vibration splits the pair, with one constant for both components.
assert np.allclose(half_difference, F_point * mode_t, atol=tol)
assert np.allclose(off_diagonal, F_point * mode_e, atol=tol)
# The common shift is linear in the breathing coordinate alone.
assert np.allclose(common, (common @ breathing) * breathing, atol=tol)

# ---------- effective mass of the e vibration, from a spring model ----------
atoms = np.vstack([np.zeros(3), ligands])
hessian = np.zeros((15, 15))
for i in range(5):
    for j in range(i + 1, 5):
        direction = atoms[j] - atoms[i]
        direction = direction / np.linalg.norm(direction)
        row = np.zeros(15)
        row[3 * i:3 * i + 3] = -direction
        row[3 * j:3 * j + 3] = direction
        hessian += (1700.0 if i == 0 else 130.0) * np.outer(row, row)
masses = np.repeat([mass_v_u] + [mass_cl_u] * 4, 3)
dynamical = hessian / np.sqrt(np.outer(masses, masses))
for mode in (mode_t, mode_e):
    k_mode = mode @ hessian @ mode
    assert k_mode > 1.0
    assert np.allclose(dynamical @ mode, k_mode / mass_cl_u * mode, atol=1e-10)

# ---------- the linear surface, minimised numerically ----------
scale = F / abs(F_point)


def traceless_pair(vector):
    block = np.einsum("k,kab->ab", vector, gradient)[:2, :2]
    return scale * (block - np.eye(2) * np.trace(block) / 2)


W_t, W_e = traceless_pair(mode_t), traceless_pair(mode_e)


def sheets(q):
    return 0.5 * K * (q[0]**2 + q[1]**2) + np.linalg.eigvalsh(
        q[0] * W_t + q[1] * W_e)


E_JT = F**2 / (2 * K)
rho0 = F / K
numerical_depths, numerical_radii = [], []
for angle in (0.3, 1.7, 3.0, 4.9):
    start = 0.02 * np.array([np.cos(angle), np.sin(angle)])
    found = minimize(lambda q: sheets(q)[0], start, method="Nelder-Mead",
                     options={"xatol": 1e-9, "fatol": 1e-14, "maxiter": 2000})
    numerical_depths.append(-found.fun)
    numerical_radii.append(np.linalg.norm(found.x))
    lower, upper = sheets(found.x)
    assert abs((upper - lower) / (4 * E_JT) - 1) < 1e-4
assert np.allclose(numerical_depths, E_JT, rtol=1e-5)
assert np.allclose(numerical_radii, rho0, rtol=1e-4)
gap = upper - lower

# ---------- sign change of the electronic state around the trough ----------
loop = np.linspace(0, 2 * np.pi, 60, endpoint=False)
states = [np.linalg.eigh(np.cos(p) * W_t + np.sin(p) * W_e)[1][:, 0]
          for p in loop]
loop_product = np.prod([states[i] @ states[(i + 1) % 60] for i in range(60)])
assert loop_product < -0.8
for p in loop:                       # closed form of the state for F > 0
    W = F * np.array([[-np.cos(p), np.sin(p)], [np.sin(p), np.cos(p)]])
    state = np.array([np.cos(p / 2), -np.sin(p / 2)])
    assert np.allclose(W @ state, -F * state, atol=1e-12)

# ---------- bond angles on the trough ----------


def bond_angle(q_t, i, j):
    moved = ligands + (q_t * mode_t[3:]).reshape(4, 3)
    cosine = moved[i] @ moved[j] / np.prod(np.linalg.norm(moved[[i, j]], axis=1))
    return np.degrees(np.arccos(cosine))


# ---------- quantised nuclei ----------
mass_kg = mass_cl_u * const.atomic_mass
K_SI = K * const.e * 1e18
omega = np.sqrt(K_SI / mass_kg)
quantum = const.hbar * omega / const.e
amplitude = np.sqrt(const.hbar / (2 * mass_kg * omega)) * 1e9


def vibronic_levels(coupling, size):
    lowering = np.diag(np.sqrt(np.arange(1, size)), 1)
    position = lowering + lowering.T
    number = np.diag(np.arange(size))
    one, spin_one = np.eye(size), np.eye(2)
    sz, sx = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [1.0, 0.0]])
    H = quantum * np.kron(np.kron(number, one) + np.kron(one, number)
                          + np.eye(size**2), spin_one)
    H += coupling * amplitude * (-np.kron(np.kron(position, one), sz)
                                 + np.kron(np.kron(one, position), sx))
    return np.linalg.eigvalsh(H)


levels = vibronic_levels(F, 20)
assert abs(levels[0] - vibronic_levels(F, 16)[0]) < 1e-6
assert abs(levels[1] - levels[0]) < 1e-6              # ground doublet
level_lowering = quantum - levels[0]
F_weak = 0.03 * F
weak_ratio = (quantum - vibronic_levels(F_weak, 8)[0]) / (F_weak**2 / (2 * K))
assert abs(weak_ratio - 2) < 0.02                     # weak-coupling limit

# ---------- warping of the trough by higher-order coupling ----------


def warped_depth(phi):
    direction = np.cos(phi) * mode_t + np.sin(phi) * mode_e

    def energy(rho):
        pair = np.linalg.eigvalsh(ligand_field(rho * direction)[:2, :2])
        return 0.5 * K * rho**2 - scale * (pair[1] - pair[0]) / 2
    return -minimize_scalar(energy, bounds=(0, 0.03), method="bounded",
                            options={"xatol": 1e-9}).fun


warped = np.array([warped_depth(p) for p in np.radians(np.arange(0, 61, 10))])
assert {int(np.argmin(warped)), int(np.argmax(warped))} == {0, 6}
assert abs(warped_depth(np.radians(120)) - warped[0]) < 1e-8   # threefold
warping_barrier = warped.max() - warped.min()

# ---------- spin-orbit coupling through the t2 orbitals ----------
m_values = np.arange(2, -3, -1)
L_z = np.diag(m_values).astype(float)
L_plus = np.diag(np.sqrt(6.0 - m_values[1:] * (m_values[1:] + 1)), 1)
S_z, S_plus = np.diag([0.5, -0.5]), np.array([[0.0, 1.0], [0.0, 0.0]])
LS = np.kron(L_z, S_z) + 0.5 * (np.kron(L_plus, S_plus.T)
                                + np.kron(L_plus.T, S_plus))
orb_t = np.array([0, 0, 1.0, 0, 0])
orb_e = np.array([1.0, 0, 0, 0, 1.0]) / np.sqrt(2)
P_t, P_e = np.outer(orb_t, orb_t), np.outer(orb_e, orb_e)


def spin_orbit_levels(rho):
    orbital = delta * (np.eye(5) - P_t - P_e) + F * rho * (P_e - P_t)
    return np.linalg.eigvalsh(np.kron(orbital, np.eye(2)) + zeta * LS)


so_levels = spin_orbit_levels(0.0)
assert np.ptp(so_levels[:4]) < 1e-12                  # fourfold ground level
d_eff = delta - zeta / 2
assert abs(so_levels[0] - (d_eff - np.sqrt(d_eff**2 + 6 * zeta**2)) / 2) < 1e-12
so_min = minimize_scalar(lambda r: 0.5 * K * r**2 + spin_orbit_levels(r)[0],
                         bounds=(0, 0.03), method="bounded",
                         options={"xatol": 1e-9}).fun
so_depth = so_levels[0] - so_min

# ---------- softening of t2 vibrations by e-t2 orbital mixing ----------
mixing = scale * gradient[:, 0, 2:]
assert np.allclose(mode_t @ mixing, 0, atol=1e-5)     # none along the e mode
assert np.allclose(mode_e @ mixing, 0, atol=1e-5)
softening = np.linalg.eigvalsh(2 * mixing @ mixing.T / delta)[-1]

# ---------- printed numbers ----------
thermal = const.k * temperature / const.e
to_wavenumber = const.e / (const.h * const.c * 100)
print(f"force constant K               {K:.1f} eV/nm^2")
print(f"linear coupling |F|            {F:.2f} eV/nm")
print(f"bond length                    {bond:.3f} nm")
print(f"chlorine mass                  {mass_cl_u:.2f} u")
print(f"trough radius rho0             {rho0:.5f} nm")
print(f"displacement of each Cl        {rho0 / 2:.5f} nm")
print(f"depth F^2/(2K)                 {E_JT:.5f} eV")
print(f"depth F^2/(2K)                 {E_JT * to_wavenumber:.1f} cm^-1")
print(f"depth, numerical minimum       {numerical_depths[0]:.5f} eV")
print(f"radius, numerical minimum      {numerical_radii[0]:.5f} nm")
print(f"vertical gap at trough         {gap:.5f} eV")
print(f"elastic energy at trough       {0.5 * K * rho0**2:.5f} eV")
print(f"electronic energy at trough    {-F * rho0:.5f} eV")
print(f"tetrahedral angle              {bond_angle(0, 0, 3):.2f} deg")
print(f"Qt=+rho0: two angles           {bond_angle(rho0, 0, 3):.2f} deg")
print(f"Qt=+rho0: four angles          {bond_angle(rho0, 0, 1):.2f} deg")
print(f"Qt=-rho0: two angles           {bond_angle(-rho0, 0, 3):.2f} deg")
print(f"Qt=-rho0: four angles          {bond_angle(-rho0, 0, 1):.2f} deg")
print(f"loop overlap product           {loop_product:.3f} (no unit)")
print(f"vibrational quantum            {quantum:.5f} eV")
print(f"depth / quantum                {E_JT / quantum:.3f} (no unit)")
print(f"zero-point rms per component   {amplitude:.5f} nm")
print(f"vibronic ground level          {levels[0]:.5f} eV")
print(f"its lowering by the coupling   {level_lowering:.5f} eV")
print(f"lowering / depth               {level_lowering / E_JT:.3f} (no unit)")
print(f"same ratio, weak coupling      {weak_ratio:.4f} (no unit)")
print(f"first vibronic interval        {levels[2] - levels[0]:.5f} eV")
print(f"temperature                    {temperature:.0f} K")
print(f"thermal energy kT              {thermal:.5f} eV")
print(f"d-shell radius, point charges  {shell_radius:.3f} nm")
print(f"F from unit point charges      {F_point:.3f} eV/nm")
print(f"warped trough, deepest         {warped.max():.5f} eV")
print(f"warped trough, shallowest      {warped.min():.5f} eV")
print(f"warping barrier                {warping_barrier:.5f} eV")
print(f"spin-orbit constant            {zeta:.3f} eV")
print(f"e-t2 orbital splitting         {delta:.2f} eV")
print(f"spin-orbit shift of ground     {so_levels[0]:.6f} eV")
print(f"depth with spin-orbit          {so_depth:.6f} eV")
print(f"largest t2 softening           {softening:.2f} eV/nm^2")
print("all tests passed")
```

It prints:

```
force constant K               190.0 eV/nm^2
linear coupling |F|            2.00 eV/nm
bond length                    0.214 nm
chlorine mass                  35.45 u
trough radius rho0             0.01053 nm
displacement of each Cl        0.00526 nm
depth F^2/(2K)                 0.01053 eV
depth F^2/(2K)                 84.9 cm^-1
depth, numerical minimum       0.01053 eV
radius, numerical minimum      0.01053 nm
vertical gap at trough         0.04211 eV
elastic energy at trough       0.01053 eV
electronic energy at trough    -0.02105 eV
tetrahedral angle              109.47 deg
Qt=+rho0: two angles           106.65 deg
Qt=+rho0: four angles          110.90 deg
Qt=-rho0: two angles           112.29 deg
Qt=-rho0: four angles          108.08 deg
loop overlap product           -0.921 (no unit)
vibrational quantum            0.01497 eV
depth / quantum                0.703 (no unit)
zero-point rms per component   0.00628 nm
vibronic ground level          -0.00032 eV
its lowering by the coupling   0.01529 eV
lowering / depth               1.452 (no unit)
same ratio, weak coupling      1.9987 (no unit)
first vibronic interval        0.00804 eV
temperature                    300 K
thermal energy kT              0.02585 eV
d-shell radius, point charges  0.070 nm
F from unit point charges      -2.557 eV/nm
warped trough, deepest         0.01076 eV
warped trough, shallowest      0.01024 eV
warping barrier                0.00052 eV
spin-orbit constant            0.030 eV
e-t2 orbital splitting         1.00 eV
spin-orbit shift of ground     -0.001369 eV
depth with spin-orbit          0.010498 eV
largest t2 softening           65.23 eV/nm^2
all tests passed
```
